# Saturation time of a stagnant carrier-gas bubble: a numerical check

```python
# Result under test: a stagnant spherical gas bubble of radius a, whose surface
# is held at vapour saturation, fills by diffusion (diffusivity D) with slowest
# time constant tau = a^2 / (pi^2 D).
# Mean saturation: F(t) = 1 - (6/pi^2) sum_n exp(-n^2 t/tau)/n^2.
# Scaled quantities below use a = 1 and D = 1, so a decay rate is a^2/(D*time).
# The program also sizes effects left out: internal circulation, flattening,
# finite evaporation speed, swelling, hydrostatic head, evaporative cooling.
# The head is sized only through tau: the dilution of the vapour as the rising
# bubble expands is left out, and it lowers the final saturation more.
# The cooling is an early-time scale, which fades during the rise.
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal, eigh, eigvals
from scipy.optimize import brentq
from scipy.special import spherical_jn, eval_legendre

# ---------- inputs (material data are rough typical values for TiCl4) ----------
diameter_cm = 0.5
D_cm2_s = 0.1
temperature_K = 293.0
total_pressure_torr = 500.0
vapour_pressure_torr = 10.0
molar_mass_kg = 0.1897
evaporation_coefficient = 0.1     # deliberately low
rise_speed_cm_s = 20.0
depth_cm = 5.0
aspect_ratio = 2.0                # width / height of the flattened bubble
liquid_density = 1730.0           # kg/m^3
liquid_heat_capacity = 760.0      # J/(kg K)
liquid_conductivity = 0.14        # W/(m K)
latent_heat = 4.0e4               # J/mol

a_cm = diameter_cm / 2
tau = a_cm**2 / (np.pi**2 * D_cm2_s)


def shell_model(l=0, biot=np.inf, shells=800):
    """Decay rates and modes from flux balances over thin spherical shells."""
    edges = np.linspace(0.0, 1.0, shells + 1)
    h = 1.0 / shells
    volume = np.diff(edges**3) / 3
    conductance = edges**2 / h
    conductance[-1] = 1.0 / (h / 2 + 1.0 / biot)
    diagonal = (conductance[:-1] + conductance[1:] + l * (l + 1) * h) / volume
    off = -conductance[1:-1] / np.sqrt(volume[:-1] * volume[1:])
    rates, modes = eigh_tridiagonal(diagonal, off)
    return rates, modes, volume


def mean_saturation(t):
    n = np.arange(1, 2001)
    return 1 - 6 / np.pi**2 * np.sum(np.exp(-n**2 * t / tau) / n**2)


# ---------- radial modes, saturation curve, non-radial modes ----------
rates, modes, volume = shell_model()
tau_shell = a_cm**2 / (D_cm2_s * rates[0])
tau2_shell = a_cm**2 / (D_cm2_s * rates[1])
assert abs(tau_shell / tau - 1) < 1e-4
assert abs(tau2_shell / (tau / 4) - 1) < 1e-4

weights = 3 * (modes.T @ np.sqrt(volume))**2
assert abs(weights[0] - 6 / np.pi**2) < 1e-4


def shell_saturation(t):
    return 1 - np.sum(weights * np.exp(-rates * D_cm2_s * t / a_cm**2))


for t in (0.1 * tau, tau, 4 * tau):
    assert abs(shell_saturation(t) - mean_saturation(t)) < 2e-4

root_l1 = brentq(lambda x: np.sin(x) - x * np.cos(x), np.pi, 1.5 * np.pi)
rate_l1 = shell_model(l=1)[0][0]
assert abs(rate_l1 / root_l1**2 - 1) < 2e-4
assert rate_l1 > rates[0]
tau_l1 = a_cm**2 / (D_cm2_s * root_l1**2)

time_99 = brentq(lambda t: mean_saturation(t) - 0.99, 0.1 * tau, 20 * tau)
rise_time = depth_cm / rise_speed_cm_s


# ---------- finite evaporation speed ----------
def robin_root(biot):
    return brentq(lambda x: x * np.cos(x) - (1 - biot) * np.sin(x), 1e-3, np.pi)


kinetic_speed_cm_s = 100 * evaporation_coefficient * np.sqrt(
    const.R * temperature_K / (2 * np.pi * molar_mass_kg))
biot_number = kinetic_speed_cm_s * a_cm / D_cm2_s
for biot in (5.0, biot_number):
    assert abs(shell_model(biot=biot)[0][0] / robin_root(biot)**2 - 1) < 1e-4
evaporation_change = (np.pi / robin_root(biot_number))**2 - 1

# ---------- Galerkin basis on the unit ball: j_l(alpha r) P_l(cos theta) ----------
l_max, n_max = 16, 16
zeros = [np.pi * np.arange(1, n_max + l_max + 1)]
for l in range(1, l_max + 1):
    previous = zeros[-1]
    zeros.append(np.array([brentq(lambda x: spherical_jn(l, x), lo, hi)
                           for lo, hi in zip(previous[:-1], previous[1:])]))

xr, wr = np.polynomial.legendre.leggauss(80)
r, wr = (xr + 1) / 2, wr / 2
mu, wmu = np.polynomial.legendre.leggauss(40)
R, MU = np.meshgrid(r, mu, indexing="ij")
SIN = np.sqrt(1 - MU**2)
W = (np.outer(wr * r**2, wmu)).ravel()

f, f_r, f_t, alphas, labels = [], [], [], [], []
for l in range(l_max + 1):
    P = eval_legendre(l, mu)
    if l == 0:
        dP = np.zeros_like(mu)
    else:
        dP = l * (eval_legendre(l - 1, mu) - mu * P) / (1 - mu**2)
    for n in range(n_max):
        alpha = zeros[l][n]
        radial = spherical_jn(l, alpha * r)
        slope = alpha * spherical_jn(l, alpha * r, derivative=True)
        value = np.outer(radial, P).ravel()
        norm = np.sqrt(np.sum(W * value**2))
        f.append(value / norm)
        f_r.append(np.outer(slope, P).ravel() / norm)
        f_t.append((-np.outer(radial / r, dP) * SIN).ravel() / norm)
        alphas.append(alpha)
        labels.append((l, n))
f, f_r, f_t = np.array(f), np.array(f_r), np.array(f_t)
alphas = np.array(alphas)
small = np.array([i for i, (l, n) in enumerate(labels) if l < 12 and n < 12])

diffusion = (f_r * W) @ f_r.T + (f_t * W) @ f_t.T
assert np.max(np.abs(diffusion - np.diag(alphas**2))) < 1e-6 * alphas.max()**2

# ---------- internal circulation (Hill's vortex, unit surface speed) ----------
u_r = ((1 - R**2) * MU).ravel()
u_t = (-(1 - 2 * R**2) * SIN).ravel()
advection = (f * W) @ (u_r * f_r + u_t * f_t).T
assert np.max(np.abs(advection + advection.T)) < 1e-7

surface_speed_cm_s = 1.5 * rise_speed_cm_s   # equator of a sphere, ideal outer flow
peclet = surface_speed_cm_s * a_cm / D_cm2_s


def slowest_rate(pe, keep=slice(None)):
    matrix = (diffusion + pe * advection)[keep][:, keep]
    return eigvals(matrix).real.min()


rate_flow = slowest_rate(peclet)
assert abs(slowest_rate(peclet, small) / rate_flow - 1) < 1e-2
for pe in (1.0, 10.0, peclet):
    assert slowest_rate(pe) > np.pi**2
tau_flow = a_cm**2 / (D_cm2_s * rate_flow)

# ---------- flattened bubble of equal volume ----------
half_width = aspect_ratio**(1 / 3)
half_height = aspect_ratio**(-2 / 3)
f_z = MU.ravel() * f_r - SIN.ravel() * f_t
axial = (f_z * W) @ f_z.T
stretched = (diffusion - axial) / half_width**2 + axial / half_height**2
rate_flat = eigh(stretched, eigvals_only=True)[0]
rate_flat_small = eigh(stretched[small][:, small], eigvals_only=True)[0]
assert abs(rate_flat_small / rate_flat - 1) < 2e-3
assert rate_flat > np.pi**2
tau_flat = a_cm**2 / (D_cm2_s * rate_flat)

# ---------- swelling, hydrostatic head, evaporative cooling ----------
mole_fraction = vapour_pressure_torr / total_pressure_torr
swelling_change = (1 - mole_fraction)**(-2 / 3) - 1
head_torr = liquid_density * const.g * depth_cm * 1e-2 / const.torr
head_change = (1 + head_torr / total_pressure_torr)**(1 / 3) - 1
c_sat = vapour_pressure_torr * const.torr / (const.R * temperature_K)
heat_per_area = c_sat * (a_cm * 1e-2 / 3) * latent_heat
effusivity = np.sqrt(liquid_conductivity * liquid_density * liquid_heat_capacity)
cooling_K = heat_per_area / (effusivity * np.sqrt(tau))
pressure_fall = cooling_K * latent_heat / (const.R * temperature_K**2)

# ---------- output ----------
print(f"bubble diameter: {diameter_cm:.2f} cm")
print(f"bubble radius a: {a_cm:.2f} cm")
print(f"diffusivity D: {D_cm2_s:.2f} cm2/s")
print(f"a^2/D: {a_cm**2 / D_cm2_s:.3f} s")
print(f"slowest time constant, formula: {tau:.5f} s")
print(f"slowest time constant, shell model: {tau_shell:.5f} s")
print(f"slowest time constant, converted: {1e3 * tau:.1f} ms")
print(f"second radial time constant: {tau / 4:.4f} s")
print(f"first root of tan x = x: {root_l1:.4f}")
print(f"slowest l=1 time constant: {tau_l1:.4f} s")
print(f"weight of slowest mode, 6/pi^2: {6 / np.pi**2:.4f}")
print(f"mean saturation at t = tau: {100 * mean_saturation(tau):.1f} %")
print(f"same, shell model: {100 * shell_saturation(tau):.1f} %")
print(f"time to 99 % mean saturation: {time_99:.3f} s")
print(f"that time / tau: {time_99 / tau:.2f}")
print(f"temperature: {temperature_K:.0f} K")
print(f"total pressure: {total_pressure_torr:.0f} Torr")
print(f"vapour pressure (rough): {vapour_pressure_torr:.0f} Torr")
print(f"saturated mole fraction: {mole_fraction:.3f}")
print(f"molar mass: {1e3 * molar_mass_kg:.1f} g/mol")
print(f"rise speed (rough): {rise_speed_cm_s:.0f} cm/s")
print(f"liquid depth: {depth_cm:.0f} cm")
print(f"rise time: {rise_time:.2f} s")
print(f"mean saturation after rise: {100 * mean_saturation(rise_time):.1f} %")
print(f"surface speed for circulation: {surface_speed_cm_s:.0f} cm/s")
print(f"Peclet number: {peclet:.0f}")
print(f"time constant with circulation: {tau_flow:.3f} s")
print(f"speed-up by circulation: {tau / tau_flow:.2f}")
print(f"width/height of flattened bubble: {aspect_ratio:.1f}")
print(f"time constant, flattened, stagnant: {tau_flat:.4f} s")
print(f"speed-up by flattening: {tau / tau_flat:.2f}")
print(f"evaporation coefficient (low): {evaporation_coefficient:.1f}")
print(f"evaporation speed k: {kinetic_speed_cm_s:.0f} cm/s")
print(f"k a/D: {biot_number:.0f}")
print(f"tau change, finite evaporation: {100 * evaporation_change:+.2f} %")
print(f"tau change, swelling: {100 * swelling_change:+.2f} %")
print(f"liquid density (rough): {liquid_density:.0f} kg/m3")
print(f"hydrostatic head: {head_torr:.1f} Torr")
print(f"tau change, hydrostatic head: {100 * head_change:+.2f} %")
print(f"liquid heat capacity (rough): {liquid_heat_capacity:.0f} J/(kg K)")
print(f"liquid conductivity (rough): {liquid_conductivity:.2f} W/(m K)")
print(f"latent heat (rough): {latent_heat / 1e3:.0f} kJ/mol")
print(f"saturated concentration: {c_sat:.3f} mol/m3")
print(f"heat drawn per surface area: {heat_per_area:.1f} J/m2")
print(f"surface cooling, scale estimate: {cooling_K:.2f} K")
print(f"fall of vapour pressure: {100 * pressure_fall:.1f} %")
print("no test failed")
```

Printed output:

```
bubble diameter: 0.50 cm
bubble radius a: 0.25 cm
diffusivity D: 0.10 cm2/s
a^2/D: 0.625 s
slowest time constant, formula: 0.06333 s
slowest time constant, shell model: 0.06333 s
slowest time constant, converted: 63.3 ms
second radial time constant: 0.0158 s
first root of tan x = x: 4.4934
slowest l=1 time constant: 0.0310 s
weight of slowest mode, 6/pi^2: 0.6079
mean saturation at t = tau: 77.4 %
same, shell model: 77.4 %
time to 99 % mean saturation: 0.260 s
that time / tau: 4.11
temperature: 293 K
total pressure: 500 Torr
vapour pressure (rough): 10 Torr
saturated mole fraction: 0.020
molar mass: 189.7 g/mol
rise speed (rough): 20 cm/s
liquid depth: 5 cm
rise time: 0.25 s
mean saturation after rise: 98.8 %
surface speed for circulation: 30 cm/s
Peclet number: 75
time constant with circulation: 0.024 s
speed-up by circulation: 2.63
width/height of flattened bubble: 2.0
time constant, flattened, stagnant: 0.0513 s
speed-up by flattening: 1.24
evaporation coefficient (low): 0.1
evaporation speed k: 452 cm/s
k a/D: 1130
tau change, finite evaporation: +0.18 %
tau change, swelling: +1.36 %
liquid density (rough): 1730 kg/m3
hydrostatic head: 6.4 Torr
tau change, hydrostatic head: +0.42 %
liquid heat capacity (rough): 760 J/(kg K)
liquid conductivity (rough): 0.14 W/(m K)
latent heat (rough): 40 kJ/mol
saturated concentration: 0.547 mol/m3
heat drawn per surface area: 18.2 J/m2
surface cooling, scale estimate: 0.17 K
fall of vapour pressure: 0.9 %
no test failed
```
